# Wavelength selection on a stressed solid exchanging matter with vapour: test program

```python
"""
Result under test: a stressed half-space exchanging matter with vapour has
    s(k) = (R*Omega/kT) * (2*(1-nu^2)*sigma0^2*k/E - gamma*k^2),
so its fastest-growing wave number is half the marginal one.
s: growth rate; k: wave number; R: gross removal rate (length/time);
Omega: volume per growth unit; E, nu: Young modulus and Poisson ratio;
sigma0: in-plane stress; gamma: surface energy; kT: thermal energy.
The independent road imposes zero traction on the actual curved surface.
Elastic calculations use stress unit sigma0 and length unit 1/k.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

# Chosen round model parameters, in SI units
young = 100e9
nu = 0.30
gamma = 1.0
misfit = 0.01
temperature = 1000.0
volume = 0.02e-27
removal_rate = 100e-9
film_thickness = 6e-9
start_amplitude = 0.3e-9
final_amplitude = 3e-9
adatom_diffusivity = 1e-11
adatom_density = 1e17
gas_pressure = const.torr
gas_mass = 100 * const.atomic_mass
gas_diffusivity = 5e-4
burgers = 0.4e-9
softness_factor = 0.9

thermal_energy = const.k * temperature
sigma0 = young * misfit / (1 - nu)
k_marginal = 2 * (1 - nu**2) * sigma0**2 / (young * gamma)
k_fastest = k_marginal / 2
points = 64
x_grid = 2 * np.pi * np.arange(points) / points


def stress_basis(x, z, modes=10):
    """Stresses of decaying Airy modes; columns are two families."""
    n = np.arange(1, modes + 1)
    x, z = x[:, None], z[:, None]
    decay = np.exp(n * z)
    c, s = decay * np.cos(n * x), decay * np.sin(n * x)
    xx = np.hstack([c, (2 + n * z) * c])
    zz = np.hstack([-c, -n * z * c])
    xz = np.hstack([s, (1 + n * z) * s])
    return xx, zz, xz


def solve_surface(slope):
    """Solve zero traction on z = slope*cos(x), without linearization."""
    height = slope * np.cos(x_grid)
    gradient = -slope * np.sin(x_grid)
    xx, zz, xz = stress_basis(x_grid, height)
    matrix = np.vstack([xz - gradient[:, None] * xx,
                        zz - gradient[:, None] * xz])
    target = np.concatenate([gradient, np.zeros(points)])
    coefficients = np.linalg.lstsq(matrix, target, rcond=None)[0]
    residual = np.max(np.abs(matrix @ coefficients - target))
    assert residual < 1e-8 * slope
    return coefficients, [part @ coefficients for part in (xx, zz, xz)]


def energy_density(change, base=1.0, transverse=1.0):
    """Three-dimensional strain energy density in units sigma0^2/E."""
    xx = base + change[0]
    zz = change[1]
    xz = change[2]
    yy = transverse + nu * (change[0] + change[1])
    return (0.5 * (xx**2 + yy**2 + zz**2)
            - nu * (xx * yy + yy * zz + zz * xx) + (1 + nu) * xz**2)


nodes, weights = np.polynomial.legendre.leggauss(80)


def elastic_energy(slope, deep_stress=1.0):
    """Energy change per area, from quadrature of the full stress field.
    deep_stress=0 describes a misfit film above an unstressed substrate."""
    coefficients, _ = solve_surface(slope)
    surface = slope * np.cos(x_grid)
    interface = np.full(points, -0.5)
    bottom = np.full(points, -30.0)
    total = 0.0
    for low, high, base in ((interface, surface, 1.0),
                            (bottom, interface, deep_stress)):
        half = (high - low) / 2
        z = (high + low)[:, None] / 2 + half[:, None] * nodes
        x = np.repeat(x_grid, len(nodes))
        fields = [b @ coefficients for b in stress_basis(x, z.ravel())]
        zero = np.zeros(3)
        density = (energy_density(fields, base, base)
                   - energy_density(zero, base, base)).reshape(z.shape)
        total += np.mean(half * (density @ weights))
    return total


def computed_rate(k, amplitude=None, exchange=removal_rate,
                  supply=1.0, surface_transport=0.0, transverse=1.0):
    """First-harmonic growth rate from the full exchange law."""
    amplitude = 1e-3 / k if amplitude is None else amplitude
    slope = amplitude * k
    _, fields = solve_surface(slope)
    flat = energy_density(np.zeros(3), transverse=transverse)
    elastic = (energy_density(fields, transverse=transverse) - flat)
    elastic *= sigma0**2 / young
    metric = 1 + (slope * np.sin(x_grid))**2
    curvature = amplitude * k**2 * np.cos(x_grid) / metric**1.5
    potential = volume * (elastic + gamma * curvature) / thermal_energy
    velocity = exchange * (supply - 1 - np.expm1(potential))
    velocity *= np.sqrt(metric)
    harmonic = np.fft.fftfreq(points, 1 / points)
    second = np.fft.ifft(-harmonic**2 * np.fft.fft(potential)).real * k**2
    velocity += volume * surface_transport * second
    return 2 * np.mean(velocity * np.cos(x_grid)) / amplitude


def computed_peak(**kinetics):
    """Peak wave number divided by the predicted marginal value."""
    scale = abs(computed_rate(0.4 * k_marginal, **kinetics))
    result = minimize_scalar(
        lambda q: -computed_rate(q * k_marginal, **kinetics) / scale,
        bounds=(0.05, 0.99), method="bounded", options={"xatol": 1e-8})
    assert result.success
    return result.x


# Stress relief and energy, checked on a curved boundary
small = 1e-3
_, small_fields = solve_surface(small)
stress_coefficient = 2 * np.mean(small_fields[0] * np.cos(x_grid)) / small
assert abs(stress_coefficient + 2) < 1e-4
small_energy = elastic_energy(0.01)
assert np.isclose(small_energy, -(1 - nu**2) * 0.01**2 / 2, rtol=1e-3)
for deep in (1.0, 0.0):
    derivative = (elastic_energy(0.101, deep)
                  - elastic_energy(0.099, deep)) / 0.002
    _, fields = solve_surface(0.1)
    local_work = np.mean(energy_density(fields) * np.cos(x_grid))
    assert np.isclose(derivative, local_work, rtol=1e-4)
assert np.isclose(elastic_energy(0.1, 0.0), elastic_energy(0.1), rtol=1e-7)

# Marginal wave number from total energy, then from actual kinetics
extra_length = np.mean(np.sqrt(1 + (0.01 * np.sin(x_grid))**2) - 1)
energy_marginal = -small_energy * sigma0**2 / (
    young * gamma * extra_length)
assert np.isclose(energy_marginal, k_marginal, rtol=1e-3)
kinetic_marginal = brentq(computed_rate, 0.7 * k_marginal,
                          1.3 * k_marginal)
assert np.isclose(kinetic_marginal, k_marginal, rtol=1e-4)
exchange_peak = computed_peak()
assert abs(exchange_peak - 0.5) < 1e-4
mobility = removal_rate * volume / thermal_energy
maximum_rate = mobility * gamma * k_marginal**2 / 4
for fraction in (0.25, 0.5, 0.75, 1.2):
    k = fraction * k_marginal
    formula = mobility * (2 * (1 - nu**2) * sigma0**2 * k / young
                          - gamma * k**2)
    assert np.isclose(computed_rate(k), formula, rtol=1e-4)
assert np.isclose(computed_rate(k_fastest, transverse=0.0),
                  maximum_rate, rtol=1e-4)
assert np.isclose(computed_rate(k_fastest, supply=1.2),
                  maximum_rate, rtol=1e-4)

# Surface diffusion alone and together with vapour exchange
transport = adatom_diffusivity * adatom_density
diffusion_peak = computed_peak(exchange=0.0, surface_transport=transport)
assert abs(diffusion_peak - 0.75) < 1e-4
mixed_peaks = []
for factor in (1, 10):
    q = factor * transport * volume / removal_rate * k_marginal**2
    roots = np.roots([-4 * q, 3 * q, -2, 1])
    predicted = max(r.real for r in roots if abs(r.imag) < 1e-8)
    measured = computed_peak(surface_transport=factor * transport)
    assert abs(measured - predicted) < 1e-4
    mixed_peaks.append(measured)

# Sizes of neglected effects for the worked example
growth_time = 1 / maximum_rate
tenfold_time = np.log(final_amplitude / start_amplitude) * growth_time
finite_rate = computed_rate(k_fastest, amplitude=final_amplitude)
diffusion_length = np.sqrt(transport * volume / removal_rate)
exchange_flux = removal_rate / volume
impingement = gas_pressure / np.sqrt(
    2 * np.pi * gas_mass * thermal_energy)
gas_density = gas_pressure / thermal_energy
gas_resistance = exchange_flux / (
    gas_density * gas_diffusivity * k_fastest)
line_prefactor = burgers * (1 - nu / 4) / (
    8 * np.pi * (1 + nu) * misfit * 0.5)
critical_thickness = brentq(
    lambda h: h - line_prefactor * (np.log(h / burgers) + 1),
    2 * burgers, 1000 * burgers)
assert film_thickness < critical_thickness
assert final_amplitude < film_thickness
balance_limit = (film_thickness - final_amplitude) / (
    removal_rate * tenfold_time)


def show(label, value, unit):
    print(f"{label}: {value:.5g} {unit}")


show("Young modulus", young / 1e9, "GPa")
show("Poisson ratio", nu, "(dimensionless)")
show("Surface energy", gamma, "J/m2")
show("Misfit at growth temperature", 100 * misfit, "%")
show("Temperature", temperature, "K")
show("Volume per growth unit", volume * 1e27, "nm3")
show("Gross removal rate", removal_rate * 1e9, "nm/s")
show("Film thickness", film_thickness * 1e9, "nm")
show("In-plane stress magnitude", sigma0 / 1e9, "GPa")
show("Thermal energy", thermal_energy / const.e, "eV")
show("Surface stress coefficient, computed", stress_coefficient,
     "(dimensionless)")
show("Marginal wave number", k_marginal / 1e9, "1/nm")
show("Fastest wave number", k_fastest / 1e9, "1/nm")
show("Marginal wavelength", 2 * np.pi / k_marginal * 1e9, "nm")
show("Fastest wavelength", 2 * np.pi / k_fastest * 1e9, "nm")
show("Computed marginal k / formula", kinetic_marginal / k_marginal,
     "(dimensionless)")
show("Computed exchange peak / marginal k", exchange_peak,
     "(dimensionless)")
show("Maximum growth rate", maximum_rate, "1/s")
show("Growth time", growth_time, "s")
show("Starting amplitude", start_amplitude * 1e9, "nm")
show("Final amplitude", final_amplitude * 1e9, "nm")
show("Time between these amplitudes, linear", tenfold_time, "s")
show("Final maximum slope", final_amplitude * k_fastest,
     "(dimensionless)")
show("Finite-amplitude rate / linear rate", finite_rate / maximum_rate,
     "(dimensionless)")
show("Surface-diffusion-only peak / marginal k", diffusion_peak,
     "(dimensionless)")
show("Adatom diffusivity", adatom_diffusivity * 1e4, "cm2/s")
show("Adatom density", adatom_density / 1e4, "1/cm2")
show("Diffusion-exchange length", diffusion_length * 1e9, "nm")
show("Diffusion/exchange rate ratio at half marginal k",
     (diffusion_length * k_fastest)**2, "(dimensionless)")
show("Mixed peak / marginal k", mixed_peaks[0], "(dimensionless)")
show("Mixed peak with tenfold diffusion / marginal k", mixed_peaks[1],
     "(dimensionless)")
show("Surface-stress scale / bulk stress (surface stress = gamma)",
     gamma * k_fastest / sigma0, "(dimensionless)")
show("Reactive gas pressure", gas_pressure / const.torr, "Torr")
show("Gas molecular mass", gas_mass / const.atomic_mass, "u")
show("Gas diffusivity", gas_diffusivity * 1e4, "cm2/s")
show("Exchange flux / gas impingement flux", exchange_flux / impingement,
     "(dimensionless)")
show("Lateral gas resistance / surface resistance, continuum formula (not valid at this k)", gas_resistance,
     "(dimensionless)")
show("Substrate/film modulus ratio in softness estimate", softness_factor,
     "(dimensionless)")
show("Marginal k multiplier for soft substrate, zero-thickness limit",
     1 / softness_factor, "(dimensionless)")
show("Fastest wave number times film thickness",
     k_fastest * film_thickness, "(dimensionless)")
show("Dislocation Burgers length", burgers * 1e9, "nm")
show("Estimated dislocation critical thickness",
     critical_thickness * 1e9, "nm")
show("Allowed mean removal imbalance before sinusoidal troughs reach substrate",
     100 * balance_limit, "%")
print("verified")
```

Running it gives:

```
Young modulus: 100 GPa
Poisson ratio: 0.3 (dimensionless)
Surface energy: 1 J/m2
Misfit at growth temperature: 1 %
Temperature: 1000 K
Volume per growth unit: 0.02 nm3
Gross removal rate: 100 nm/s
Film thickness: 6 nm
In-plane stress magnitude: 1.4286 GPa
Thermal energy: 0.086173 eV
Surface stress coefficient, computed: -2 (dimensionless)
Marginal wave number: 0.037143 1/nm
Fastest wave number: 0.018571 1/nm
Marginal wavelength: 169.16 nm
Fastest wavelength: 338.33 nm
Computed marginal k / formula: 1 (dimensionless)
Computed exchange peak / marginal k: 0.5 (dimensionless)
Maximum growth rate: 0.049962 1/s
Growth time: 20.015 s
Starting amplitude: 0.3 nm
Final amplitude: 3 nm
Time between these amplitudes, linear: 46.087 s
Final maximum slope: 0.055714 (dimensionless)
Finite-amplitude rate / linear rate: 0.99236 (dimensionless)
Surface-diffusion-only peak / marginal k: 0.75 (dimensionless)
Adatom diffusivity: 1e-07 cm2/s
Adatom density: 1e+13 1/cm2
Diffusion-exchange length: 14.142 nm
Diffusion/exchange rate ratio at half marginal k: 0.06898 (dimensionless)
Mixed peak / marginal k: 0.53399 (dimensionless)
Mixed peak with tenfold diffusion / marginal k: 0.67954 (dimensionless)
Surface-stress scale / bulk stress (surface stress = gamma): 0.013 (dimensionless)
Reactive gas pressure: 1 Torr
Gas molecular mass: 100 u
Gas diffusivity: 5 cm2/s
Exchange flux / gas impingement flux: 0.0045011 (dimensionless)
Lateral gas resistance / surface resistance, continuum formula (not valid at this k): 5.5762e-05 (dimensionless)
Substrate/film modulus ratio in softness estimate: 0.9 (dimensionless)
Marginal k multiplier for soft substrate, zero-thickness limit: 1.1111 (dimensionless)
Fastest wave number times film thickness: 0.11143 (dimensionless)
Dislocation Burgers length: 0.4 nm
Estimated dislocation critical thickness: 9.4199 nm
Allowed mean removal imbalance before sinusoidal troughs reach substrate: 0.065094 %
verified
```
